# Energy Release Rates of Arc-Shaped and S-Shaped Stuck Cantilevers: a program that tests the result

```python
"""
Result under test: for equal detached length s and gap h, a stuck cantilever
whose contact rotates freely (arc) has one quarter of the energy release rate
of one whose contact slope is zero (S-shape):
    G_S = 3 E t^3 h^2 / (2 s^4),   G_A = 3 E t^3 h^2 / (8 s^4).
E: Young modulus, t: thickness, b: width, I = b t^3/12, U: elastic energy,
G = -(1/b) dU/ds at fixed h. The contact condition is kept as s changes.
The beam solver uses micrometres and returns U/(EI) in 1/um.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

E = 160e9             # Pa
nu = 0.25
t, h, b, s = 2.0, 1.0, 20.0, 100.0   # um
N_ELEMENTS = 16


def relax(length, gap, shape, spring=0.0, curl=0.0, pinned=False):
    """Minimise beam energy; return U/EI, root curvature and contact slope.

    spring: contact rotational stiffness / EI (1/um)
    curl: natural curvature away from substrate (1/um)
    pinned: neutral axis is held axially at the contact, attached part is
        unstretched; a contact that holds the lower face without slip would
        add a stretch of t/2 times the contact slope, which is not included
    The constant curl energy of the whole beam is omitted.
    """
    n = N_ELEMENTS
    l = length / n
    bend = np.array([[12, 6*l, -12, 6*l],
                     [6*l, 4*l*l, -6*l, 2*l*l],
                     [-12, -6*l, 12, -6*l],
                     [6*l, 2*l*l, -6*l, 4*l*l]]) / l**3
    slope = np.array([[36, 3*l, -36, 3*l],
                      [3*l, 4*l*l, -3*l, -l*l],
                      [-36, -3*l, 36, -3*l],
                      [3*l, -l*l, -3*l, 4*l*l]]) / (30*l)
    size = 2*(n + 1)
    K = np.zeros((size, size))
    S = np.zeros((size, size))
    for i in range(n):
        part = slice(2*i, 2*i + 4)
        K[part, part] += bend
        S[part, part] += slope
    K[-1, -1] += spring
    load = np.zeros(size)
    load[-1] = -curl
    fixed = [0, 1, size - 2]
    if shape == "S":
        fixed.append(size - 1)
    free = [i for i in range(size) if i not in fixed]

    def solve(tension):
        w = np.zeros(size)
        w[-2] = gap
        M = K + tension*S
        rhs = load[free] - M[free, size - 2]*gap
        w[free] = np.linalg.solve(M[np.ix_(free, free)], rhs)
        return w

    axial = 12/t**2          # area / second moment
    tension = 0.0
    if pinned:
        def mismatch(x):
            w = solve(x)
            return axial*(w @ S @ w)/(2*length) - x
        tension = brentq(mismatch, 0.0, mismatch(0.0), xtol=1e-15)
    w = solve(tension)
    energy = 0.5*w @ K @ w - load @ w
    if pinned:
        energy += axial*(w @ S @ w)**2/(8*length)
    root_curvature = 6*w[2]/l**2 - 2*w[3]/l
    return energy, root_curvature, w[-1]


def release(length, gap, shape, **options):
    """Return b G/(EI) in 1/um^2 from energies at neighbouring lengths."""
    d = 1e-3*length
    upper = relax(length + d, gap, shape, **options)[0]
    lower = relax(length - d, gap, shape, **options)[0]
    return -(upper - lower)/(2*d)


def close(value, expected, tolerance=2e-5):
    return abs(value/expected - 1) < tolerance


# Release rates, energies and root-moment law, also away from the example.
for length, gap in [(s, h), (63.0, 0.7), (240.0, 2.5)]:
    rate_S = release(length, gap, "S")
    rate_A = release(length, gap, "arc")
    assert close(rate_S, 18*gap**2/length**4)
    assert close(rate_A, 4.5*gap**2/length**4)
    assert close(rate_A/rate_S, 0.25)
    U_S, root_S, _ = relax(length, gap, "S")
    U_A, root_A, theta = relax(length, gap, "arc")
    assert close(U_S, 6*gap**2/length**3)
    assert close(U_A, 1.5*gap**2/length**3)
    assert close(theta, 1.5*gap/length)
    assert close(root_S**2/2, rate_S)
    assert close(root_A**2/2, rate_A)
    dg = 1e-3*gap
    force = (relax(length, gap + dg, "arc")[0]
             - relax(length, gap - dg, "arc")[0])/(2*dg)
    assert close(force*theta, rate_A)

rate_S = release(s, h, "S")
rate_A = release(s, h, "arc")
U_S, root_S, _ = relax(s, h, "S")
U_A, root_A, theta_A = relax(s, h, "arc")

# A contact of finite rotational stiffness joins the two limits.
for beta in [0.1, 1.0, 5.0, 50.0]:
    found = release(s, h, "arc", spring=beta/s)/rate_S
    assert close(found, ((beta + 2)/(beta + 4))**2)

# Natural curvature changes the arc but not the S-shape.
for curl in [2e-6, 6e-5, -4e-5]:
    assert close(release(s, h, "S", curl=curl), rate_S)
    found = release(s, h, "arc", curl=curl)/rate_S
    assert close(found, (0.5 + curl*s**2/(12*h))**2)

# With the neutral axis pinned, leading stretching energy is the same for both.
small_gap = 0.05
for shape in ["S", "arc"]:
    excess = (relax(s, small_gap, shape, pinned=True)[0]
              - relax(s, small_gap, shape)[0])
    leading = 0.18*(12/t**2)*small_gap**4/s**3
    assert close(excess, leading, 1e-2)   # next order in (gap/t)^2 remains

# Arc length having the same release rate as the S-shape.
arc_length = brentq(lambda x: release(x, h, "arc")/rate_S - 1, 40, 100)
assert close(arc_length, s/np.sqrt(2))

# Tilted rigid strip on a half-plane: p = E_star*theta*x/(2*sqrt(a^2-x^2)).
# Its singular integral must give a uniform surface slope.
m = 40
nodes = np.cos((2*np.arange(1, m + 1) - 1)*np.pi/(2*m))
for r in [5, 13, 27]:
    x = np.cos(r*np.pi/m)
    integral = np.pi/m*np.sum(nodes/(x - nodes))
    assert close(-integral/np.pi, 1.0, 1e-10)

# Conversion to engineering units.
um = 1e-6
EI_per_width = E*(t*um)**3/12             # N m
EI = EI_per_width*b*um                    # N m^2
G_S = rate_S*1e12*EI_per_width*1e3        # mJ/m^2
G_A = rate_A*1e12*EI_per_width*1e3
stress_S = E*root_S*t/2/1e6               # MPa
stress_A = E*root_A*t/2/1e6

# Water film filling the gap, complete wetting, one meniscus pressure.
surface_tension = 0.07                    # N/m, rough
pressure = 2*surface_tension/(h*um)
deflection = quad(lambda x: pressure*(s*um - x)**3/(2*EI_per_width),
                  0, s*um)[0]/um
assert deflection > h

# Sizes of neglected effects.
pin_S = release(s, h, "S", pinned=True)
pin_A = release(s, h, "arc", pinned=True)
patch = 0.1                               # um, full contact length, assumed to stay bonded
E_star = E/(2*(1 - nu**2))
patch_stiffness = np.pi*E_star*(patch*um/2)**2/4   # N per unit width
beta_patch = patch_stiffness*s*um/EI_per_width
ratio_patch = release(s, h, "arc", spring=beta_patch/s)/rate_S
stress_difference = 2e6                   # Pa across thickness
curl = stress_difference/(E*t)            # 1/um
ratio_curl = release(s, h, "arc", curl=curl)/rate_S
root_change = (release(s + t, h, "S")/rate_S - 1)*100
plate_change = (1/(1 - nu**2) - 1)*100
shear_term = t**2/12*2*(1 + nu)/(5/6)     # EI/(shear stiffness), um^2


def shear_rate(length, bending_factor):
    def energy(x):
        return h**2/(2*(x**3/bending_factor + shear_term*x))
    d = 1e-3*length
    return -(energy(length + d) - energy(length - d))/(2*d)


shear_S = shear_rate(s, 12)
shear_A = shear_rate(s, 3)

print(f"Young modulus: {E/1e9:.0f} GPa")
print(f"Poisson ratio: {nu:.2f} (no unit)")
print(f"Thickness t: {t:.1f} um")
print(f"Gap h: {h:.1f} um")
print(f"Width b: {b:.0f} um")
print(f"Detached length s: {s:.0f} um")
print(f"Bending stiffness EI: {EI:.4e} N m^2")
print(f"Elastic energy, S-shape: {U_S*1e6*EI*1e15:.2f} fJ")
print(f"Elastic energy, arc: {U_A*1e6*EI*1e15:.2f} fJ")
print(f"Root moment, S-shape: {root_S*1e6*EI*1e9:.4f} nN m")
print(f"Root moment, arc: {root_A*1e6*EI*1e9:.4f} nN m")
print(f"Contact slope, arc: {theta_A*1e3:.2f} mrad")
print(f"Release rate G_S: {G_S:.3f} mJ/m^2")
print(f"Release rate G_A: {G_A:.3f} mJ/m^2")
print(f"G_S in SI units: {G_S/1e3:.5f} J/m^2")
print(f"G_A in SI units: {G_A/1e3:.5f} J/m^2")
print(f"Ratio G_A/G_S: {rate_A/rate_S:.5f} (no unit)")
print(f"Arc length with release rate G_S: {arc_length:.2f} um")
print(f"Largest bending stress, S-shape: {stress_S:.1f} MPa")
print(f"Largest bending stress, arc: {stress_A:.1f} MPa")
print(f"Water surface tension, rough: {surface_tension:.2f} N/m")
print(f"Capillary pressure: {pressure/1e3:.0f} kPa")
print(f"Unstopped linear tip deflection: {deflection:.1f} um")
print(f"Neutral axis pinned, change of G_S: {(pin_S/rate_S-1)*100:.2f} %")
print(f"Neutral axis pinned, change of G_A: {(pin_A/rate_A-1)*100:.2f} %")
print(f"Neutral axis pinned, ratio: {pin_A/pin_S:.4f} (no unit)")
print(f"Tip patch length: {patch:.2f} um")
print(f"Tip patch beta: {beta_patch:.3f} (no unit)")
print(f"Tip patch, ratio to G_S: {ratio_patch:.4f} (no unit)")
print(f"Stress difference over t: {stress_difference/1e6:.1f} MPa")
print(f"Free tip curl: {curl*s**2/2*1e3:.1f} nm")
print(f"Curl, ratio: {ratio_curl:.4f} (no unit)")
print(f"Root adding length t, change of G_S: {root_change:.2f} %")
print(f"Full plate stiffening, both rates: {plate_change:.2f} %")
print(f"Shear, change of G_S: {(shear_S/rate_S-1)*100:.3f} %")
print(f"Shear, change of G_A: {(shear_A/rate_A-1)*100:.3f} %")
print(f"Shear, ratio: {shear_A/shear_S:.5f} (no unit)")
print("checks complete")
```

Printed output:

```
Young modulus: 160 GPa
Poisson ratio: 0.25 (no unit)
Thickness t: 2.0 um
Gap h: 1.0 um
Width b: 20 um
Detached length s: 100 um
Bending stiffness EI: 2.1333e-12 N m^2
Elastic energy, S-shape: 12800.00 fJ
Elastic energy, arc: 3200.00 fJ
Root moment, S-shape: 1.2800 nN m
Root moment, arc: 0.6400 nN m
Contact slope, arc: 15.00 mrad
Release rate G_S: 19.200 mJ/m^2
Release rate G_A: 4.800 mJ/m^2
G_S in SI units: 0.01920 J/m^2
G_A in SI units: 0.00480 J/m^2
Ratio G_A/G_S: 0.25000 (no unit)
Arc length with release rate G_S: 70.71 um
Largest bending stress, S-shape: 96.0 MPa
Largest bending stress, arc: 48.0 MPa
Water surface tension, rough: 0.07 N/m
Capillary pressure: 140 kPa
Unstopped linear tip deflection: 16.4 um
Neutral axis pinned, change of G_S: 8.96 %
Neutral axis pinned, change of G_A: 35.44 %
Neutral axis pinned, ratio: 0.3107 (no unit)
Tip patch length: 0.10 um
Tip patch beta: 0.157 (no unit)
Tip patch, ratio to G_S: 0.2692 (no unit)
Stress difference over t: 2.0 MPa
Free tip curl: 31.2 nm
Curl, ratio: 0.2552 (no unit)
Root adding length t, change of G_S: -7.62 %
Full plate stiffening, both rates: 6.67 %
Shear, change of G_S: -0.200 %
Shear, change of G_A: -0.050 %
Shear, ratio: 0.25037 (no unit)
checks complete
```
